# Why does a sublinear photoconductor follow $n\propto g^{T_1/(T+T_1)}$?

## Question

I am working on an exercise about a photoconductor made from a sintered CdSe film at 300 K. When the light is raised by a factor of 100, the photocurrent rises by a factor of 22. The hint says that the traps below the conduction band have a density proportional to $e^{-(E_c-E)/kT_1}$ with $T_1>T$, and that they become recombination centres once they lie below the electron quasi-Fermi level.

I tried two balances. A fixed lifetime $\tau$ gives $n=g\tau$, so the exponent is 1. Direct recombination of free electrons with equally many free holes gives $g\propto n^2$, so the exponent is 1/2. The readings lie between the two.

How does the hint lead to $n\propto g^\gamma$ with $\gamma=T_1/(T+T_1)$? Does the result survive if the trap occupancy is not a sharp step? And which $T_1$ belongs to my readings?

## Answer

More light raises $n$, and a larger $n$ turns more traps into recombination centres. Their number grows as $n^{T/T_1}$, so the recombination rate grows as $n\cdot n^{T/T_1}$. In steady state this rate equals $g$, and inverting the power gives $\gamma=T_1/(T+T_1)$.

Below are two derivations. The first counts states below a quasi-Fermi level. The second uses no quasi-Fermi level: it solves the rate equation of each trap and integrates over the whole tail.

### The model both derivations describe

The film is replaced by a uniform model semiconductor under steady, uniform light. The light creates $g$ electron-hole pairs per unit volume and time. The free densities are $n$ and $p$, both nondegenerate. I write $\varepsilon=E_c-E$ for the depth of a state below the conduction band edge, and

$$a=\frac{T}{T_1},\qquad 0<a<1 .$$

**Upper tail.** The density of traps per unit volume and energy is

$$D(\varepsilon)=\frac{N_t}{kT_1}\,e^{-\varepsilon/kT_1},\qquad \varepsilon\ge 0 .$$

Integrated over all depths it gives $N_t$. A trap is neutral when empty and holds one electron when filled. An empty trap captures electrons at the rate $c_n n$, and a filled trap captures holes at the rate $c_p p$. Both coefficients are the same for all traps of this tail.

**Lower tail.** A mirror-image tail lies above the valence band edge. Its states are neutral when filled, and electrons and holes exchange their roles, including their capture coefficients. The effective densities of states of the two bands are equal, $N_v=N_c$.

This mirror symmetry settles charge neutrality. Set $p=n$. Then the lower tail holds as many holes as the upper tail holds electrons, and the total charge is zero at every light level. So $p/n$ stays fixed while $g$ changes, which both derivations need.

The two tails also recombine at equal rates. If $U$ is the recombination rate per unit volume through the upper tail, and no other recombination path exists, steady state requires

$$g=2U .$$

One ratio will recur:

$$r=\frac{c_p}{c_n}.$$

With constant mobilities and a fixed applied field, the photocurrent is proportional to $n$, because $p=n$. The exponent of the photocurrent is then the exponent of $n$.

### First derivation: count the states below the quasi-Fermi level

**Step 1: locate the level.** The electron quasi-Fermi level $E_{fn}$ is defined by

$$n=N_c\,e^{-(E_c-E_{fn})/kT}.$$

Its depth is therefore

$$\varepsilon_{fn}=E_c-E_{fn}=kT\ln\frac{N_c}{n}.$$

**Step 2: count the centres.** Take the hint literally. Upper-tail states above $E_{fn}$ return their electrons to the conduction band and do not recombine. States below $E_{fn}$ keep each electron until a hole arrives. The number of centres per unit volume is

$$N_r=\int_{\varepsilon_{fn}}^{\infty}D(\varepsilon)\,d\varepsilon
=N_t\,e^{-\varepsilon_{fn}/kT_1}.$$

Insert the depth from Step 1:

$$N_r=N_t\exp\!\left(-\frac{T}{T_1}\ln\frac{N_c}{n}\right)
=N_t\left(\frac{n}{N_c}\right)^{a}.$$

The two temperatures enter here in different roles. $T$ sets how far the level moves when $n$ changes, and $T_1$ sets how many states the moving level crosses.

**Step 3: find how many centres are empty.** An electron can be captured only by an empty centre. Let $\varphi$ be the filled fraction of the centres. In steady state each centre captures electrons and holes equally often:

$$c_n n(1-\varphi)=c_p p\,\varphi .$$

With $p=n$ this gives

$$\varphi=\frac{1}{1+r},\qquad 1-\varphi=\frac{r}{1+r}.$$

Neither fraction depends on the light level. The density of empty centres is thus a fixed fraction of $N_r$.

**Step 4: balance generation and recombination.** The upper tail removes electrons at the rate

$$U=c_n n\,(1-\varphi)N_r=\frac{c_p\,n\,N_r}{1+r},$$

where $c_n r=c_p$ was used. With $g=2U$,

$$g=\frac{2c_pN_t}{1+r}\;n\left(\frac{n}{N_c}\right)^{a}\;\propto\; n^{1+a}.$$

**Step 5: invert.** The exponent of $n$ as a function of $g$ is

$$\gamma=\frac{1}{1+a}=\frac{1}{1+T/T_1}=\frac{T_1}{T+T_1}.$$

The electron lifetime $\tau=n/g$ follows as well:

$$\tau\propto n^{-T/T_1}\propto g^{\gamma-1}=g^{-T/(T+T_1)}.$$

The sublinearity is this fall of the lifetime with light.

### Second derivation: solve each trap and integrate

This route starts again from the capture rates. No state is classified in advance as a trap or a centre.

**Step 1: the emission rate.** Let $f$ be the probability that an upper-tail state at depth $\varepsilon$ is filled, and $e_n$ its rate of electron emission to the conduction band. In thermal equilibrium with Fermi level $E_F$, emission cancels electron capture:

$$e_nf_0=c_nn_0(1-f_0).$$

For a state without extra degeneracy, Fermi-Dirac statistics give $(1-f_0)/f_0=e^{(E-E_F)/kT}$. The free density is $n_0=N_ce^{-(E_c-E_F)/kT}$. The Fermi level cancels in the product:

$$e_n=c_nN_c\,e^{-\varepsilon/kT}.$$

The same emission rate is used under illumination.

**Step 2: the occupancy.** Thermal emission of holes from upper-tail states to the valence band is dropped. The steady state of one level is then

$$c_nn(1-f)-e_nf=c_pp\,f .$$

With $p=n$, solving for $f$ gives

$$f(\varepsilon)=\frac{n}{(1+r)\,n+N_c\,e^{-\varepsilon/kT}} .$$

For a deep state the exponential vanishes and $f\to1/(1+r)$. For a state with $N_ce^{-\varepsilon/kT}\gg(1+r)n$, the occupancy is small and proportional to $n$. The formula passes smoothly from one case to the other.

**Step 3: add up the hole captures.** Each hole captured by a filled state completes one recombination event. The rate through the upper tail is

$$U=c_p n\int_0^\infty D(\varepsilon)f(\varepsilon)\,d\varepsilon .$$

Introduce

$$x=\frac{N_c\,e^{-\varepsilon/kT}}{(1+r)\,n},\qquad X=\frac{N_c}{(1+r)\,n}.$$

Then $x$ runs from $X$ at the band edge to 0 deep in the gap. Further, $d\varepsilon=-kT\,dx/x$, $e^{-\varepsilon/kT_1}=(x/X)^a$ and $f=1/[(1+r)(1+x)]$. The integral becomes

$$\int_0^\infty Df\,d\varepsilon=\frac{aN_t}{1+r}\,X^{-a}\int_0^X\frac{x^{a-1}}{1+x}\,dx .$$

**Step 4: take the limit of few free electrons.** For $n\ll N_c/(1+r)$ the upper limit $X$ is large. Since $0<a<1$, the integral converges as $X\to\infty$. Its value is a beta function, which Euler's reflection formula evaluates:

$$\int_0^\infty\frac{x^{a-1}}{1+x}\,dx=\Gamma(a)\Gamma(1-a)=\frac{\pi}{\sin\pi a}.$$

The part cut off at finite $X$ has a simple bound. Beyond $X$ the integrand is smaller than $x^{a-2}$, so the missing part is smaller than $X^{a-1}/(1-a)$. This goes to zero as $X$ grows.

**Step 5: read off the power.** With $g=2U$,

$$g=\frac{2c_pN_t}{1+r}\,\frac{\pi a}{\sin\pi a}\;n\left[\frac{(1+r)\,n}{N_c}\right]^{a}.$$

Everything except $n$ is constant at fixed temperature. Again $g\propto n^{1+a}$, and hence

$$\boxed{\,n\propto g^{\gamma},\qquad \gamma=\frac{T_1}{T+T_1}\,}$$

The sharp step is therefore not needed for the exponent.

### Why the exponent lies between 1/2 and 1

At fixed $T$,

$$\frac{d\gamma}{dT_1}=\frac{T}{(T+T_1)^2}>0 .$$

So $\gamma$ rises steadily with $T_1$. It approaches 1/2 as $T_1$ falls to $T$, and it approaches 1 as $T_1\to\infty$.

These ends correspond to your two attempts. For very large $T_1$ the number of centres hardly changes with $n$, which is the fixed lifetime. As $T_1$ approaches $T$, the number of centres becomes proportional to $n$, and the rate has the same square law as direct recombination.

### Your readings

A factor of 100 in light and a factor of 22 in photocurrent give

$$\gamma=\frac{\ln(\text{current ratio})}{\ln(\text{light ratio})},$$

which is 0.671. Solving the Rose formula for the tail temperature,

$$T_1=\frac{\gamma}{1-\gamma}\,T ,$$

yields $T_1=$ 612 K, or $kT_1=$ 52.8 meV. This $T_1$ describes the trap distribution of the model. It is not the temperature of the film.

For a worked example I assume $N_c=N_t=$ 10¹⁸ cm⁻³, $c_n=$ 10⁻⁹ cm³/s and $c_p=$ 3 × 10⁻⁹ cm³/s. For the weaker light I assume $g=$ 10¹⁸ cm⁻³ s⁻¹. The formula of the second derivation then gives:

| Quantity | Weaker light | Stronger light |
|---|---|---|
| $g$ (cm⁻³ s⁻¹) | 10¹⁸ | 1.00 × 10²⁰ |
| $n$ (cm⁻³) | 3.29 × 10¹¹ | 7.24 × 10¹² |
| $E_c-E_{fn}$ (eV) | 0.386 | 0.306 |
| States below $E_{fn}$, $N_r$ (cm⁻³) | 6.67 × 10¹⁴ | 3.03 × 10¹⁵ |
| Lifetime $n/g$ (ns) | 329 | 72.4 |

From the first column to the second, $N_r$ rises by a factor of 4.55 and the lifetime falls by the same factor. That factor is what the photocurrent lacks compared with a linear response.

### Do the two derivations give the same density?

They give the same exponent but different prefactors. At equal $n$, the rate from the second derivation is larger by

$$(1+r)^a\,\frac{\pi a}{\sin\pi a},$$

which is 3.04 for the assumed parameters. At equal $g$, the sharp-step count therefore gives a density larger by a factor of 2.11.

The factor $(1+r)^a$ comes from the position of the boundary. A trap acts as a centre when its emission rate is below the sum of its two capture rates, $c_nn+c_pn$. The boundary thus satisfies $N_ce^{-\varepsilon/kT}=(1+r)n$. It lies higher than $E_{fn}$ by $kT\ln(1+r)$, and the number of states below it is larger by $(1+r)^a$.

The factor $\pi a/\sin\pi a$ comes from replacing the step by the smooth occupancy. Both factors are independent of $g$, so neither can alter the exponent.

### A check with a finite gap

The second derivation dropped hole emission and let the tail run to infinite depth. Both simplifications can be removed numerically. I use the compiled band gap of wurtzite CdSe, $E_g=$ 1.732 eV (Abedi 2022), and take it as the gap of the model at 300 K. The full Shockley-Read-Hall rate through both tails is

$$g=2\int_0^{E_g}\!\frac{D(\varepsilon)\,c_nc_p\,(n^2-n_i^2)\,d\varepsilon}{c_n\!\left(n+N_ce^{-\varepsilon/kT}\right)+c_p\!\left(n+N_ce^{-(E_g-\varepsilon)/kT}\right)},$$

with $n_i^2=N_c^2e^{-E_g/kT}$. In this check $g$ is the excess generation due to light.

At the two densities in the table, this integral reproduces the two generation rates to within 1 %. The exponent between the two points is 0.6716, against 0.6712 from the power law.

The bound from Step 4 covers the error from cutting the tail at the band edge. Relative to the full integral it is at most 0.30 % at the stronger light.

## What each route assumes

**Both routes** assume:

- steady, uniform generation and nondegenerate free carriers;
- an exponential tail with $T_1>T$, and capture coefficients that do not depend on depth within a tail;
- recombination through the two tails alone;
- a fixed ratio $p/n$, supplied here by the mirror symmetry.

The last premise carries weight. For general $p$, the filled fraction of deep centres is $\varphi=1/(1+rp/n)$. If $p/n$ changed with light, this fraction would change too, and $U$ would no longer follow from the count of centres alone.

**The first route** assumes in addition that $E_{fn}$ is a sharp boundary. States above it do not recombine, and all states below it share one filled fraction. It needs no emission rate and no integral over occupancies.

The sharp boundary is where $T_1>T$ enters this route. At a height $s$ above $E_{fn}$, the occupancy derived in the second route is smaller than $e^{-s/kT}$, while the density of traps grows as $e^{s/kT_1}$. The electrons held above the boundary therefore number less than

$$\frac{N_r}{kT_1}\int_0^\infty e^{s/kT_1-s/kT}\,ds=\frac{T}{T_1-T}\,N_r .$$

For $T_1>T$ this bound is finite and proportional to $N_r$. The neglected electrons can then change the prefactor by a bounded factor.

**The second route** assumes in addition that the thermal emission rate found in equilibrium still holds under light, that hole emission from the upper tail can be dropped, and that $n\ll N_c/(1+r)$. It needs no sharp boundary.

It also shows what happens when $T_1<T$, so that $a>1$. The integral up to $X$ then no longer converges. For large $X$ it grows as $X^{a-1}/(a-1)$, because its integrand approaches $x^{a-2}$. Inserting this into Step 3 gives

$$\int_0^\infty Df\,d\varepsilon\to\frac{a}{a-1}\,\frac{N_t}{N_c}\,n ,\qquad g\propto n^2 .$$

In this case the exponent stays at 1/2, whereas the sharp-step formula would give a value below 1/2. The Rose exponent $\gamma=T_1/(T+T_1)$ thus belongs to $T_1>T$, and there both routes agree on it.